# Step Free Energy from Flat and Height-Shifted Boundaries by Thermodynamic Integration: a program that tests the result

```python
"""Step free energy of a solid-on-solid surface by thermodynamic integration.

Energy = J * sum |h_i - h_j| on a square lattice, width W and N rows.
Boundary: h(x+W, y) = h(x, y) + s, with s = 0 (flat) or s = 1 (one step).
K = J/(kB T), z = exp(-K), dF = F(s=1) - F(s=0), e = (<E>_1 - <E>_0)/J.
Result under test:
  dF/(kB T) = K N - ln W - integral_0^z (e - N)/z' dz'
and for long steps, with g = step free energy per site / (kB T),
  dF/(kB T) = g N - ln W + ln(2 pi D N)/2 - (3 + 1/D)/(8 N),
D being the variance of the step displacement per row. The 1/N term is
that of an isolated step and only approximate for the full surface.
References: transfer matrix of the full surface, and the isolated-step
formula g = K - ln((1+z)/(1-z)).
"""
from itertools import product
import numpy as np
from scipy.constants import k as k_boltzmann, e as e_charge
from scipy.optimize import brentq, curve_fit


def exact_log_ratio(K, width, lengths, cut=2, n_phase=16):
    """dF/(kB T) from the row-to-row transfer matrix, heights relative
    to the first site of a row limited to +-cut."""
    rel = np.array([(0,) + d for d in
                    product(range(-cut, cut + 1), repeat=width - 1)])
    jump = np.arange(-8, 9)
    dist = np.abs(jump[:, None, None, None] + rel[None, None, :, :]
                  - rel[None, :, None, :]).sum(axis=-1)
    half_phases = np.arange(n_phase // 2 + 1)
    phase = np.exp(2j * np.pi * np.outer(half_phases, jump) / n_phase)
    between = np.tensordot(phase, np.exp(-K * dist), axes=(1, 0))
    multiplicity = np.full(len(half_phases), 2.0)
    multiplicity[[0, -1]] = 1.0
    log_z = []
    for shift in (0, 1):
        row = np.abs(np.diff(rel, axis=1)).sum(axis=1)
        row = row + np.abs(rel[:, 0] + shift - rel[:, -1])
        root = np.exp(-0.5 * K * row)
        eig = np.linalg.eigvalsh(root[:, None] * between * root[None, :])
        log_z.append(np.array([
            np.log(np.sum(multiplicity[:, None] * eig**n) / n_phase)
            for n in lengths]))
    return log_z[0] - log_z[1]


def isolated_log_ratio(z, width, lengths):
    """dF/(kB T) for one step without overhangs on inert terraces."""
    q = 2 * np.pi * np.arange(2048) / 2048
    factor = z * (1 - z**2) / (1 - 2 * z * np.cos(q) + z**2)
    return np.array([-np.log(width * np.mean(factor**n)) for n in lengths])


def sample_energies(width, length, z_nodes, replicas, sweeps, burn, rng):
    """Metropolis mean energies / J, shape (boundary, node, replica)."""
    n_nodes = len(z_nodes)
    shift = np.repeat([0, 1], n_nodes * replicas).astype(np.int8)
    z_all = np.tile(np.repeat(z_nodes, replicas), 2)
    limit2 = (0.5 * z_all**2).astype(np.float32)
    limit4 = (0.5 * z_all**4).astype(np.float32)
    h = np.zeros((width, length, len(shift)), dtype=np.int8)
    colour = np.add.outer(np.arange(width), np.arange(length)) % 2
    masks = [(colour == c)[:, :, None] for c in (0, 1)]
    total = np.zeros(len(shift))
    count_measured = 0

    def right_of(a):
        return np.concatenate([a[1:], a[:1] + shift])

    def north_of(a):
        return np.concatenate([a[:, 1:], a[:, :1]], axis=1)

    for sweep in range(burn + sweeps):
        r = rng.random(h.shape, dtype=np.float32)
        r -= np.float32(0.5)
        direction = (r >= 0).view(np.int8) * 2 - 1
        np.abs(r, out=r)
        ok2 = r < limit2
        ok4 = r < limit4
        for mask in masks:
            neighbours = (
                right_of(h),
                np.concatenate([h[-1:] - shift, h[:-1]]),
                north_of(h),
                np.concatenate([h[:, -1:], h[:, :-1]], axis=1))
            ahead = np.zeros(h.shape, dtype=np.int8)
            for other in neighbours:
                ahead += ((other - h) * direction) > 0
            # energy change / J is 4 - 2 * ahead
            accept = ((ahead > 1) | ((ahead == 1) & ok2) | ok4) & mask
            h += direction * accept
        if sweep >= burn and sweep % 4 == 0:
            bonds = np.abs(right_of(h) - h) + np.abs(north_of(h) - h)
            total += bonds.sum(axis=(0, 1), dtype=np.int32)
            count_measured += 1
    return (total / count_measured).reshape(2, n_nodes, replicas)


def integrate_energy(K, width, length, z_nodes, weights, excess):
    """Thermodynamic integration; excess = e - N at each node."""
    return (K * length - np.log(width)
            - np.tensordot(weights / z_nodes, excess, axes=(0, 0)))


def length_law(width):
    def law(n, g, D):
        return (g * n - np.log(width) + 0.5 * np.log(2 * np.pi * D * n)
                - (3 + 1 / D) / (8 * n))
    return law


def fit_step(width, lengths, values, sigma=None):
    best, cov = curve_fit(length_law(width), lengths, values, p0=(1.0, 0.5),
                          sigma=sigma, absolute_sigma=sigma is not None,
                          bounds=([0.0, 0.02], [10.0, 10.0]))
    return best, np.sqrt(np.diag(cov))


# Rough typical values for close-packed steps on Ag(001)
J, spacing, temperature = 0.10, 2.9, 700.0          # eV, angstrom, K
kB = k_boltzmann / e_charge
kT = kB * temperature
K = J / kT
z = np.exp(-K)
g_closed = K - np.log((1 + z) / (1 - z))
D_closed = 2 * z / (1 - z)**2
points, gauss = np.polynomial.legendre.leggauss(6)
z_nodes, weights = 0.5 * z * (points + 1), 0.5 * z * gauss
lengths = np.array([6.0, 10.0, 14.0, 18.0])

# Integration identity with energies obtained from the partition functions
test_lengths = np.array([8, 18])
direct = exact_log_ratio(K, 4, test_lengths)
delta = 1e-3
exact_excess = np.array([
    (exact_log_ratio(-np.log(v) + delta, 4, test_lengths)
     - exact_log_ratio(-np.log(v) - delta, 4, test_lengths)) / (2 * delta)
    - test_lengths for v in z_nodes])
integrated = integrate_energy(K, 4, test_lengths, z_nodes, weights,
                              exact_excess)
identity_error = np.max(np.abs(integrated - direct))
assert identity_error < 2e-3                        # six-node quadrature

# Width dependence: only the number of step positions should matter
width_change = (exact_log_ratio(K, 3, [8])[0] - direct[0])
assert abs(width_change - np.log(4 / 3)) < 0.02     # narrow-box images

# Finite-length fit and isolated-step formula against the full surface
exact_values = exact_log_ratio(K, 4, lengths)
(g_exact_fit, D_exact_fit), _ = fit_step(4, lengths, exact_values)
assert abs(g_exact_fit - g_closed) < 4e-3           # next order in 1/N
pair = np.array([12, 20])
slope_gap = np.diff(exact_log_ratio(K, 4, pair)
                    - isolated_log_ratio(z, 4, pair))[0] / 8
assert abs(slope_gap) < 1e-3

# Monte Carlo on a small box against the transfer matrix
rng = np.random.default_rng(20)
replicas, sweeps, burn = 64, 2000, 200


def monte_carlo(width, length):
    energy = sample_energies(width, int(length), z_nodes, replicas,
                             sweeps, burn, rng)
    excess = energy[1] - energy[0] - length
    values = integrate_energy(K, width, length, z_nodes, weights, excess)
    return (values.mean(), values.std(ddof=1) / np.sqrt(replicas),
            excess.mean(axis=1))


small, small_error, _ = monte_carlo(4, 8)
assert small_error < 0.05
assert abs(small - direct[0]) < 4 * small_error + 2e-3

# Production boxes and extrapolation
width = 6
runs = [monte_carlo(width, n) for n in lengths]
values = np.array([run[0] for run in runs])
errors = np.array([run[1] for run in runs])
(g_fit, D_fit), (g_error, D_error) = fit_step(width, lengths, values, errors)
assert g_error < 0.01
assert abs(g_fit - g_closed) < 4 * g_error + 4e-3
assert abs(D_fit - D_closed) < 4 * D_error + 0.05
g_line = np.polyfit(lengths, values, 1, w=1 / errors)[0]
assert g_line - g_fit > 4 * g_error                 # missing half logarithm

# Second-neighbour bonds: check the kink energy by counting broken bonds
bond2 = 0.01                                        # eV, assumed
for kink in (1, 2, 3, 4):
    edge = np.where(np.arange(12) < 6, 5, 5 + kink)
    filled = (np.arange(20)[None, :] < edge[:, None]).astype(int)
    up, down = np.roll(filled, 1, 0), np.roll(filled, -1, 0)
    near = (np.abs(np.diff(filled, axis=1)).sum()
            + np.abs(up - filled).sum())
    diagonal = (np.abs(up[:, 1:] - filled[:, :-1]).sum()
                + np.abs(down[:, 1:] - filled[:, :-1]).sum())
    counted = J * near + 0.5 * bond2 * diagonal
    rule = 12 * (J + bond2) + 2 * ((J + bond2) * kink - bond2)
    assert abs(counted - rule) < 1e-12
kinks = np.arange(1, 200)
kink_sum = np.exp(-((J + bond2) * kinks - bond2) / kT).sum()
gamma_bond2 = J + bond2 - kT * np.log(1 + 2 * kink_sum)
softening = 0.95                                    # assumed frequency ratio
vibration = 3 * kT * np.log(softening)
repulsion = 0.05                                    # eV angstrom, assumed
image = repulsion * np.pi**2 / 6 / (width * spacing)**2 * spacing
K_zero = brentq(lambda v: v + np.log(np.tanh(v / 2)), 0.1, 3.0)

print(f"bond energy J: {J:.3f} eV")
print(f"site spacing a: {spacing:.2f} angstrom")
print(f"temperature: {temperature:.0f} K")
print(f"thermal energy: {kT:.5f} eV")
print(f"K = J/kBT: {K:.4f} (no unit)")
print(f"z = exp(-K): {z:.4f} (no unit)")
print(f"identity, largest error, W=4: {identity_error:.1e} kBT")
for n, a, b in zip(test_lengths, direct, integrated):
    print(f"W=4 N={n}: direct {a:.5f}, integrated {b:.5f} kBT")
print(f"dF change W=4 to W=3, N=8: {width_change:.4f} kBT")
print(f"ln(4/3): {np.log(4 / 3):.4f} (no unit)")
print(f"transfer-matrix fit g, W=4: {g_exact_fit:.4f} kBT/site")
print(f"full minus isolated-step slope: {slope_gap:.1e} kBT/site")
print(f"Monte Carlo W=4 N=8: {small:.4f} +- {small_error:.4f} kBT")
print(f"replicas {replicas}, sweeps {sweeps}, burn-in {burn} (counts)")
print(f"production width W: {width} sites")
for v, w, excess in zip(z_nodes, weights, runs[-1][2]):
    print(f"N=18 node z={v:.5f} weight={w:.5f}: e-N={excess:.4f} (units J)")
for n, value, error in zip(lengths, values, errors):
    print(f"N={n:.0f}: dF={value:.4f} +- {error:.4f} kBT,"
          f" dF/N={kT * value / n:.5f} eV/site")
print(f"fitted g: {g_fit:.4f} +- {g_error:.4f} kBT/site")
print(f"closed-form g: {g_closed:.4f} kBT/site")
print(f"straight-line g: {g_line:.4f} kBT/site")
print(f"straight-line bias: {100 * (g_line / g_fit - 1):.1f} percent")
print(f"fitted D: {D_fit:.3f} +- {D_error:.3f} site^2/row")
print(f"isolated-step D: {D_closed:.3f} site^2/row")
print(f"step free energy: {kT * g_fit:.5f} +- {kT * g_error:.5f} eV/site")
print(f"step free energy per length: {kT * g_fit / spacing:.5f}"
      f" +- {kT * g_error / spacing:.5f} eV/angstrom")
print(f"closed form: {kT * g_closed:.5f} eV/site")
print(f"net lowering by kinks, J - gamma: {J - kT * g_fit:.5f} eV/site")
print(f"stiffness from fitted D (biased high): {kT / (D_fit * spacing):.4f} eV/angstrom")
print(f"assumed second-neighbour bond: {bond2:.3f} eV")
print(f"its shift of gamma: {gamma_bond2 - kT * g_closed:+.5f} eV/site")
print(f"assumed edge frequency ratio: {softening:.2f} (no unit)")
print(f"its shift of gamma: {vibration:+.5f} eV/site")
print(f"assumed elastic strength: {repulsion:.3f} eV angstrom")
print(f"its image shift of gamma: {image:+.6f} eV/site")
print(f"closed form reaches zero at: {J / (kB * K_zero):.0f} K")
print("verified")
```

Running it gives:

```
bond energy J: 0.100 eV
site spacing a: 2.90 angstrom
temperature: 700 K
thermal energy: 0.06032 eV
K = J/kBT: 1.6578 (no unit)
z = exp(-K): 0.1906 (no unit)
identity, largest error, W=4: 7.4e-05 kBT
W=4 N=8: direct 10.40394, integrated 10.40394 kBT
W=4 N=18: direct 23.58962, integrated 23.58955 kBT
dF change W=4 to W=3, N=8: 0.2914 kBT
ln(4/3): 0.2877 (no unit)
transfer-matrix fit g, W=4: 1.2748 kBT/site
full minus isolated-step slope: 4.7e-04 kBT/site
Monte Carlo W=4 N=8: 10.3951 +- 0.0106 kBT
replicas 64, sweeps 2000, burn-in 200 (counts)
production width W: 6 sites
N=18 node z=0.00643 weight=0.01632: e-N=0.0209 (units J)
N=18 node z=0.03228 weight=0.03437: e-N=0.5454 (units J)
N=18 node z=0.07254 weight=0.04458: e-N=1.9973 (units J)
N=18 node z=0.11802 weight=0.04458: e-N=3.5691 (units J)
N=18 node z=0.15828 weight=0.03437: e-N=5.1296 (units J)
N=18 node z=0.18413 weight=0.01632: e-N=6.0421 (units J)
N=6: dF=7.2704 +- 0.0054 kBT, dF/N=0.07309 eV/site
N=10: dF=12.6898 +- 0.0106 kBT, dF/N=0.07655 eV/site
N=14: dF=17.9807 +- 0.0217 kBT, dF/N=0.07747 eV/site
N=18: dF=23.1892 +- 0.0277 kBT, dF/N=0.07771 eV/site
fitted g: 1.2776 +- 0.0016 kBT/site
closed-form g: 1.2720 kBT/site
straight-line g: 1.3373 kBT/site
straight-line bias: 4.7 percent
fitted D: 0.533 +- 0.013 site^2/row
isolated-step D: 0.582 site^2/row
step free energy: 0.07707 +- 0.00010 eV/site
step free energy per length: 0.02658 +- 0.00003 eV/angstrom
closed form: 0.07673 eV/site
net lowering by kinks, J - gamma: 0.02293 eV/site
stiffness from fitted D (biased high): 0.0390 eV/angstrom
assumed second-neighbour bond: 0.010 eV
its shift of gamma: +0.01067 eV/site
assumed edge frequency ratio: 0.95 (no unit)
its shift of gamma: -0.00928 eV/site
assumed elastic strength: 0.050 eV angstrom
its image shift of gamma: +0.000788 eV/site
closed form reaches zero at: 1317 K
verified
```
